## Appendix: Capacitive self-consistency at the top of the barrier

**General statement.** A ballistic n-channel transistor has gate, drain and source capacitances $C_G$, $C_D$, $C_S$ to the top of its barrier, all per unit length. Let $C_\Sigma=C_G+C_D+C_S$, $a_i=C_i/C_\Sigma$ and $q>0$. With $N$ electrons per unit length there, and $N_0$ in the reference state, charge balance at the local potential $\psi$ reads $\sum_i C_i(\psi-V_i)=-q(N-N_0)$. The potential energy $U=-q\psi$ is therefore

$$U=-q(a_GV_G+a_DV_D+a_SV_S)+\frac{q^2(N-N_0)}{C_\Sigma}.$$

The source is grounded and its Fermi energy is zero. Electrons emitted by the drain are left out, so $N$ depends on $U$ alone. With $C_Q=-q^2\,dN/dU$, differentiation at fixed $V_D$ gives

$$\frac{dU}{dV_G}=-\frac{q a_G}{1+C_Q/C_\Sigma}.$$

**One-mode model.** Take a back-gated nanotube with one parabolic mode of mass $m$ and degeneracy $g$, filled by the source with Boltzmann statistics. Set $N_0=0$, and let $E_0$ be the barrier top with all terminals grounded and no mobile charge. The barrier top is then $E=E_0+U$. Summing over the forward states $k>0$ gives

$$N=N_1e^{-E/k_BT},\qquad N_1=\frac{g}{\hbar}\sqrt{\frac{mk_BT}{8\pi}},\qquad I=\frac{gqk_BT}{h}e^{-E/k_BT}.$$

Define $E_L=E_0-q(a_GV_G+a_DV_D)$, $\beta=q^2N_1/(C_\Sigma k_BT)$ and $w=(E-E_L)/k_BT$. Self-consistency becomes $we^w=\beta e^{-E_L/k_BT}$, which the principal Lambert function $W$ solves:

$$E=E_L+k_BT\,w,\qquad w=W\!\left(\beta e^{-E_L/k_BT}\right).$$

**Comparison.** Since $C_Q=q^2N/k_BT$, the model has $C_Q/C_\Sigma=\beta e^{-E/k_BT}=w$. Differentiating the closed solution gives $dE/dV_G=-qa_G/(1+w)$, which is the general statement. With $I\propto e^{-E/k_BT}$, the swing is

$$S=\frac{dV_G}{d\log_{10}I}=\frac{\ln 10\,k_BT}{q a_G}(1+w),$$

which tends to $\ln10\,k_BT/(qa_G)$ as $w\to0$. Constant current means constant $E$, hence constant $E_L$, so that

$$\mathrm{DIBL}=-\left(\frac{\partial V_G}{\partial V_D}\right)_I=\frac{a_D}{a_G}$$

for every $w$ in this model.

**Numbers.** The oxide is $t=$ 10 nm of SiO$_2$, with $T=$ 300 K and $V_D=$ 0.4 V. The tube is modelled as a conducting cylinder of assumed radius $r=$ 0.8 nm, its surface a distance $t$ above the gate plane, in a uniform medium of assumed relative permittivity $\epsilon_r=$ 2.5. Then

$$C_G=\frac{2\pi\epsilon_r\epsilon_0}{\operatorname{arcosh}(1+t/r)},$$

or 4.22 × 10⁻¹¹ F/m. Further assumed parameters are $C_D=$ 4 × 10⁻¹² F/m, $C_S=$ 6 × 10⁻¹² F/m, $m=$ 0.05 $m_e$, $g=$ 4 and $E_0=$ 0.4 eV. They give $a_G=$ 0.808, $a_D=$ 0.0766 and $\beta=$ 12.3. The small-$w$ swing is 73.6 mV per decade, and DIBL is 94.7 mV/V.

| $V_G$ (V) | $E$ (meV) | $w=C_Q/C_\Sigma$ | $-q^{-1}dE/dV_G$ | $S$ (mV per decade) |
|---|---|---|---|---|
| 0.1 | 289 | 1.76 × 10⁻⁴ | 0.808 | 73.6 |
| 0.3 | 129 | 0.0840 | 0.746 | 79.8 |
| 0.4 | 68.5 | 0.872 | 0.432 | 138 |

In the first row $S$ agrees with its small-$w$ limit within one part in a thousand. In the last row the mobile charge reduces gate control by the factor $1/(1+w)=$ 0.534.

The Boltzmann occupation of a state at energy $\varepsilon$ exceeds the Fermi–Dirac value by the fraction $e^{-\varepsilon/k_BT}$. For states at or above the barrier top in the last row, this fraction is at most 0.0707.